Reciprocals of centred lattices

1. The condition on the indices

Let a₁, a₂, a₃ be the edge vectors of a conventional cell of volume V, and let L₀ be the lattice of their integer combinations. The reciprocal basis is defined by aᵢ·bⱼ = δᵢⱼ, without a factor 2π. We write a direct vector t = τ₁a₁ + τ₂a₂ + τ₃a₃ as (τ₁, τ₂, τ₃) and a reciprocal vector H = hb₁ + kb₂ + lb₃ as (h k l), so that H·t = hτ₁ + kτ₂ + lτ₃.

A centred lattice L consists of m copies of L₀, displaced by m centring vectors t, of which one is zero. The number m is the centring multiplicity. Because L is a lattice, the sum of two centring vectors is again a centring vector, up to a vector of L₀.

The reciprocal lattice of L is the set of all H whose scalar product with every vector of L is an integer. Applied to a₁, a₂ and a₃, this requires h, k and l to be integers. Every other vector of L is a vector of L₀ plus a centring vector, so the remaining requirement is

H·t = integer for every centring vector t.   (1)

The same condition follows from the scattered amplitude. Assume single elastic scattering by an infinite perfect crystal whose scattering density has the periodicity of L, with the wavelength λ the same inside and outside the crystal. A reflection at the scattering angle 2θ then belongs to a node with

|H| = 2 sin θ/λ.   (2)

The conventional cell holds m translated copies of the contents of a primitive cell. If one copy scatters with amplitude Φ₀(H), the cell scatters with amplitude Φ₀(H)S(H), where

S(H) = Σₜ exp(2πi H·t).

For integer h, k, l, multiplying S by any one of its terms permutes the terms and leaves S unchanged. Hence either every term equals 1 and S = m, or S = 0. The first case is condition (1). The argument does not involve the nature of the scattering density, so it holds for X-rays, electrons and neutrons under the stated premises. Condition (1) is necessary for a reflection to appear; it is not sufficient, since Φ₀ may vanish at a node.

A primitive cell of L has volume V/m. The matrix of a reciprocal basis is the inverse transpose of the matrix of the direct basis, so a primitive reciprocal cell has volume m/V. The number of nodes per unit volume of reciprocal space is therefore

ρ* = V/m,   (3)

compared with V for the reciprocal of L₀. Centring multiplies the density of direct nodes by m and divides the density of reciprocal nodes by m.

2. The C, I, F and R lattices

In what follows n stands for any integer.

C centring has m = 2 and t = (1/2, 1/2, 0). Condition (1) gives h + k = 2n. The indices h and k are both even or both odd, so the nodes form a C-centred lattice with edges 2b₁, 2b₂, b₃.

I centring has m = 2 and t = (1/2, 1/2, 1/2), which gives h + k + l = 2n. Either all three indices are even, or two are odd and one is even. The first class forms a lattice with edges 2b₁, 2b₂, 2b₃. The second consists of its translates by (0 1 1), (1 0 1) and (1 1 0), which are the face centres of that cell. The reciprocal of a cubic I lattice of edge a is thus a cubic F lattice of edge 2/a. Its four nodes in the volume 8/a³ give ρ* = a³/2, as (3) requires.

F centring has m = 4, with the vectors (0, 1/2, 1/2), (1/2, 0, 1/2) and (1/2, 1/2, 0). The sums k + l, h + l and h + k must all be even, so the indices are unmixed: all even or all odd. The odd class is the even class displaced by (1 1 1), the body centre of the doubled cell. The reciprocal of a cubic F lattice of edge a is thus a cubic I lattice of edge 2/a, with ρ* = a³/4.

For R centring take hexagonal axes: a₁ and a₂ have length a and enclose the angle 2π/3, and a₃, of length c, is perpendicular to both. Then V = (√3/2)a²c. The vectors b₁ and b₂ have length 2/(√3 a) and enclose the angle π/3, and b₃ has length 1/c, so that

|H|² = 4(h² + hk + k²)/(3a²) + l²/c².   (4)

The obverse setting has m = 3, with the centring vectors (2/3, 1/3, 1/3) and (1/3, 2/3, 2/3). The second is twice the first minus a₁ and adds no condition. For the first, H·t = h + (−h + k + l)/3, and therefore

−h + k + l = 3n.   (5)

Turning a₁ and a₂ through π about a₃ changes the signs of h and k. This gives the reverse setting of the same lattice, with h − k + l = 3n.

The lattice vectors (2/3, 1/3, 1/3), (−1/3, 1/3, 1/3) and (−1/3, −2/3, 1/3) span the volume V/3 and so form a primitive basis of the obverse lattice. Their reciprocal basis is

(1 0 1), (−1 1 1), (0 −1 1),   (6)

as the nine scalar products confirm. A rotation through 2π/3 about a₃ permutes these three vectors cyclically, so the reciprocal of an R lattice is again rhombohedral. Their sum, (0 0 3), is the shortest nonzero reciprocal vector along the axis.

3. An inverse problem: the lattice of Bi₂Te₃

A single crystal of Bi₂Te₃ is mounted with its threefold axis along z and examined with X-rays of wavelength λ = 1.5406 Å. Six reflections are located whose vectors H lie in the xz plane. For each, the scattering angle 2θ and the inclination χ of H from +z towards +x are recorded. The readings below were made for this exercise and are rounded to steps of Δ = 0.01° in 2θ and Δχ = 0.1° in χ.

Reflection    2θ (°)    χ (°)
1    17.43    0
2    26.28    0
3    23.58    82.9
4    37.80    38.8
5    27.64    -58.1
6    50.28    72.7

It is also given that reflections 1 and 2 are neighbouring nodes on the axis, and that reflection 3 lies on one of the rows of nodes parallel to the axis that are nearest to it. We are to find the centring, the constants a and c and the node density, with their uncertainties. We assume that the rounding errors are independent and uniformly distributed over one step, and we propagate them to first order. Angles in the error formulas are in radians.

Finding the centring. By (2), the Cartesian components of each node are

x = (2 sin θ/λ) sin χ,   z = (2 sin θ/λ) cos χ.

The spacing of the axial nodes is p = z₂ − z₁ = 0.09842 Å⁻¹. Every row parallel to the axis has this spacing, because the difference of two nodes in one row is an axial node.

Rotations preserve scalar products, so the reciprocal lattice shares the threefold axis. Adding a node to its two rotated images gives an axial node at the height 3z. Hence z/p is a multiple of 1/3. The projection of the nodes along the axis is a plane net with threefold symmetry, and is spanned by one of its shortest vectors and a rotated image of that vector. Reflection 3, its images and the axial step therefore generate the whole reciprocal lattice.

Choose b₁ as the projection of reflection 3, and put f = z₃/p. Three cases are possible. If the fractional part of f is 0, the row contains a node at z = 0 and the lattice is primitive hexagonal. If it is 1/3, the row contains (1 0 1) with |b₃| = p/3, and the lattice is obverse R. If it is 2/3, the row contains (1 0 2), and the lattice is R in the reverse setting.

To decide among them we need the error of f. Differentiation gives

δz = (cos θ cos χ/λ) δ(2θ) − |H| sin χ δχ,
δf = (δz₃ − f δp)/p.

No rounding error exceeds half a step, and χ = 0 for reflections 1 and 2, so

|δz₃| ≤ cos θ₃ |cos χ₃| Δ/(2λ) + |H₃| |sin χ₃| Δχ/2,
|δp| ≤ (cos θ₁ + cos θ₂) Δ/(2λ),
|δf| ≤ (|δz₃| + f |δp|)/p.

The data give f = 0.3331 with |δf| ≤ 0.0028. This interval contains 1/3 and no other multiple of 1/3. The lattice is R, obverse on the chosen axes, and reflection 3 with its images is the basis (6). The period 1/p obtained from the axial reflections is consequently c/3.

All six nodes have k = 0. Their other indices are the integers nearest to x/x₃ and 3z/p:

Reflection    x/x₃    3z/p    (h k l)    −h + k + l
1    0    6.00    (0 0 6)    6
2    0    9.00    (0 0 9)    9
3    1    1.00    (1 0 1)    0
4    1.001    9.99    (1 0 10)    9
5    -1.000    5.00    (−1 0 5)    6
6    2.000    5.00    (2 0 5)    3

Reflections 4, 5 and 6 played no part in fixing the centring. Each obeys (5) and violates the reverse condition, which checks the assignment.

Finding the cell. With the indices fixed, we determine a and c from the scattering angles. Equations (2) and (4) combine into a relation linear in two unknowns ξ and ζ:

q = 4 sin²θ = ξu + ζv,
u = h² + hk + k²,   v = l²,   ξ = 4λ²/(3a²),   ζ = λ²/c².   (7)

An error in the angle changes q by δq = g δ(2θ), where g = 2 sin 2θ. A uniform distribution of width Δ has the standard deviation σ = Δ/√12, here 0.0029°. We give reflection j the weight wⱼ = 1/(gⱼσ)², the inverse variance of qⱼ, and minimise Σ wⱼ(qⱼ − ξuⱼ − ζvⱼ)². With the notation [uv] = Σ wⱼuⱼvⱼ, and likewise for other pairs, the normal equations are

[uu]ξ + [uv]ζ = [uq],   [uv]ξ + [vv]ζ = [vq].

Writing D = [uu][vv] − [uv]², we obtain

ξ = ([vv][uq] − [uv][vq])/D,   ζ = ([uu][vq] − [uv][uq])/D.   (8)

The data give ξ = 0.164509 and ζ = 0.00255171, from which a = 2λ/√(3ξ) and c = λ/√ζ. The largest difference between a recorded and a fitted 2θ is 0.0047°, less than one reading step.

4. How the errors carry through

A change in the weights multiplies residuals that are themselves of first order, so the weights can be held fixed. Equation (8) is then linear in the qⱼ:

δξ = Σ wⱼ([vv]uⱼ − [uv]vⱼ) δqⱼ/D,
δζ = Σ wⱼ([uu]vⱼ − [uv]uⱼ) δqⱼ/D.   (9)

For independent errors the mean of δqᵢδqⱼ is 1/wⱼ when i = j and zero otherwise. Squaring the first line of (9) and averaging gives ([vv]²[uu] − [vv][uv]²)/D² = [vv]/D. Treating the other products in the same way, we find

var ξ = [vv]/D,   var ζ = [uu]/D,   cov(ξ, ζ) = −[uv]/D.

From (7), δa/a = −δξ/(2ξ) and δc/c = −δζ/(2ζ). The standard uncertainties of a and c and their correlation coefficient r are therefore

σ(a) = (a/2ξ) √([vv]/D),
σ(c) = (c/2ζ) √([uu]/D),
r = −[uv]/√([uu][vv]).

Numerically,

a = 4.38596 ± 0.00022 Å,
c = 30.4982 ± 0.0023 Å,

with r = -0.31. The correlation is negative because reflections 3 to 6 have both u and v positive: each constrains a sum in which an increase of ξ is compensated by a decrease of ζ.

By (3) the node density is ρ* = V/3 = a²c/(2√3), which is also the volume of the primitive direct cell. Since δρ*/ρ* = 2δa/a + δc/c,

(σ(ρ*)/ρ*)² = 4(σ(a)/a)² + (σ(c)/c)² + 4r (σ(a)/a)(σ(c)/c).

The result is ρ* = 169.361 ± 0.018 Å³, that is, this many nodes per Å⁻³ of reciprocal space. A primitive lattice with the same hexagonal cell would have ρ* = V = 508.1 Å³.

Errors common to all readings are not included in these uncertainties. A wavelength error leaves f, ξ and ζ unchanged, so it affects neither the centring nor c/a; it gives δa/a = δc/c = δλ/λ and δρ*/ρ* = 3δλ/λ. A zero error ε added to every 2θ gives δqⱼ = gⱼε, and (9) becomes

δa = −(a/2ξ) ε ([vv][ug] − [uv][vg])/D,
δc = −(c/2ζ) ε ([uu][vg] − [uv][ug])/D.

For an assumed ε = 0.01°, the shifts are δa = -0.00096 Å and δc = -0.0117 Å. Their magnitudes are 4.3 times σ(a) and 5.2 times σ(c). For both shifts to stay within the standard uncertainties, the zero of the 2θ scale must be known to 0.0019°.

The readings were generated, with no zero error, from an obverse R lattice with the compiled values a = 4.386 Å and c = 30.497 Å for Bi₂Te₃ (Luo 2012; temperature not stated). The inferred constants differ from these by 0.19 σ(a) and 0.54 σ(c) in magnitude, so both are recovered within one standard uncertainty.